Scalar ZORA with a neutral-atom model potential: energy and nuclear gradient, part 1

(Sections cited here and not found follow in the second part.)

Model-potential ZORA: what to put in the denominator, and what the gradient must then contain

Anyone who optimizes a geometry with the zeroth-order regular approximation (ZORA) has to decide which potential goes into the denominator of the kinetic operator. The bare nuclear potential is simple, but it makes neutral atoms attract each other with a spurious force that falls off only as 1/R². The Kohn–Sham potential of the actual density screens the nuclei, but the total energy is then not stationary at the self-consistent orbitals, and forces computed in the usual way are not derivatives of that energy. The choice studied here is a model potential built from fixed, neutral, spherical atomic densities placed on the nuclei. With it the energy is stationary, distant atoms drop out, and the gradient is exact provided that the ZORA correction is differentiated with respect to both the moving basis functions and the moving model potential. For HCl the model-potential term in the gradient on H is 3.1×10⁻⁴ Eh/bohr and moves the zero of the force on H by about 0.045 pm (the term on Cl is about fifty times larger), while with the bare-nucleus choice a chlorine nucleus 12 bohr away lowers the energy of the electrons of a zinc atom by 1.85 eV through the denominator of the kinetic operator alone.

The algebra is in Gaussian units with ħ, m and e kept. V always means the potential energy of an electron. Numbers are in hartree (Eh) and bohr, where ħ²/m = 1 Eh bohr², e² = 1 Eh bohr, c = 137.035999 and 2mc² = 37557.730 Eh. They come from the numerical check.

1. The operator and its sensitivity to the potential

With the rest energy subtracted, the Dirac equation for the large component φ and the small component η reads

(V − ε)φ + c σ·p η = 0
c σ·p φ + (V − 2mc² − ε)η = 0.

The second line gives η = c σ·p φ/(2mc² + ε − V). The denominator can be factored as

1/(2mc² + ε − V) = [1/(2mc² − V)] · [1 + ε/(2mc² − V)]⁻¹.

ZORA replaces the second factor by 1. Inserting η in the first line gives (V + T[V])φ = εφ with

T[V] = σ·p [c²/(2mc² − V)] σ·p = (1/2m) σ·p K σ·p,   K = 1/(1 − V/2mc²).

The identity (σ·a)(σ·b) = a·b + iσ·(a×b), together with p×(K pφ) = −iħ∇K×pφ (because p×p = 0), splits this into

T[V] = (1/2m) p·K p + (ħ/2m) σ·(∇K×p).

The first part is scalar ZORA, which is treated from here on, for closed shells. In a basis of real functions χ_μ, one integration by parts gives

T_μν = (ħ²/2m) ∫ K ∇χ_μ·∇χ_ν d³r.

With the density matrix P, defined by ρ = Σ P_μν χ_μχ_ν, and with

t(r) = Σ_μν P_μν ∇χ_μ·∇χ_ν ≥ 0,

the kinetic energy is tr PT = (ħ²/2m) ∫ K t d³r. The function t is a sum of squared orbital gradients, hence non-negative.

Everything below rests on one derivative. Since dK/dV = (1/2mc²)(1 − V/2mc²)⁻² = K²/2mc², a small change δV of the potential in the denominator changes the kinetic energy at fixed P by

δ tr PT = ∫ τ δV d³r,   τ = ħ²K²t/(4m²c²),   S = ∫ τ d³r.   (1)

So τ acts as an extra density that feels whatever potential stands in K, and S is its total amount, a pure number. In the two-component form the same step gives τ = K² Σ_i |σ·p φ_i|²/(4m²c²), which is |η|² summed over the electrons, with η in its ZORA form c σ·p φ/(2mc² − V). What is unphysical is that this density is added to a φ already normalized to N electrons, whereas in the Dirac equation φ and η share the norm. The arguments that rest on (1) alone carry over to the two-component form. Only the scalar form is computed here.

The size of S follows from K² = 1 + 2(K−1) + (K−1)². Multiplying by ħ²t/2m and integrating,

2mc² S = tr PT_NR + 2 tr P(T − T_NR) + (ħ²/2m)∫(K−1)² t d³r,

where T_NR is the matrix with K = 1. For HCl the first two terms give (466.772 − 2×2.260)/37557.73 = 0.012308, and the computed S is 0.012309, so the last, positive term is small. S is close to the kinetic energy in units of 2mc², and τ is concentrated where the kinetic energy is, in the cores of heavy atoms.

A constant shift V → V + Δ must move an N-electron energy by NΔ. If the shift also enters K, equation (1) adds SΔ, so that dE/dΔ = N + S at an energy that is stationary in the orbitals. This is the gauge dependence of ZORA. The program tests it on the zinc atom by repeating the self-consistent calculation with the shift in both places: dE/dΔ − N = 0.0479779, and the integral S = 0.0479779.

2. The tiny example

Three hand calculations contain the whole method: a model atom made of one Gaussian, a compact core that sits in the tail of that atom, and two electrons in a basis of two functions.

The model atom B has nuclear charge Ze and the electron density

ρ̃(r) = n (a/π)^{3/2} exp(−a r²),

which holds n electrons. For a spherical density, each shell inside r acts as if it were at the centre and each shell outside gives a constant potential, so

V_B(r) = −Ze²/r + (e²/r) ∫_0^r 4πs²ρ̃ ds + e² ∫_r^∞ 4πs ρ̃ ds.   (2)

For the inner integral, write s² e^{−as²} = s · s e^{−as²} and integrate by parts:

∫_0^r s² e^{−as²} ds = −r e^{−ar²}/(2a) + (1/2a) ∫_0^r e^{−as²} ds = −r e^{−ar²}/(2a) + √π erf(√a r)/(4a^{3/2}).

Multiplying by 4πn(a/π)^{3/2} gives the enclosed number of electrons, n[erf(√a r) − 2√(a/π) r e^{−ar²}]. The outer integral is elementary: 4πn(a/π)^{3/2} e^{−ar²}/(2a) = 2n√(a/π) e^{−ar²}. After the enclosed number is divided by r, the two exponential terms cancel, and with erf = 1 − erfc,

V_B(r) = −Ze²/r + n e² erf(√a r)/r = −(Z − n)e²/r − n e² erfc(√a r)/r.   (3)

The first term is a Coulomb tail, and it vanishes exactly when n = Z. The second is short-ranged: for s ≥ x one has 1 ≤ s/x, so

erfc(x) = (2/√π) ∫_x^∞ e^{−s²} ds ≤ (2/√π) ∫_x^∞ (s/x) e^{−s²} ds = e^{−x²}/(√π x).   (4)

Now place a heavy atom A at distance R and let V_B enter the denominator of K. If τ of atom A is confined to a region small compared with the length over which V_B varies, (1) gives

δE(R) ≈ S V_B(R),   dδE/dR ≈ S V_B′(R).   (5)

This energy has no physical counterpart. The true electrostatic interaction of the electrons and nucleus of A with B is counted elsewhere in the energy, and (5) comes on top of it. With bare nuclei in K, n = 0 and δE = −S Z e²/R, an attraction of Coulomb range between atoms that may both be neutral. With a neutral model atom, δE dies as exp(−aR²) within the compact-core approximation (5); section 4 shows a slower, still short-ranged, decay for a real atom. In both cases δE depends on R, so its slope belongs in the gradient. This slope is the extra gradient term in its simplest form.

For stationarity, take two orthonormal functions χ₁ and χ₂ and put two electrons in ψ = cos θ χ₁ + sin θ χ₂. Then P₁₁ = 2cos²θ, P₂₂ = 2sin²θ and P₁₂ = P₂₁ = 2 sin θ cos θ. At θ = 0 the diagonal elements have zero slope and the off-diagonal ones have slope 2. With D_μν = ∂E/∂P_μν, a symmetric matrix,

dE/dθ = 2D₁₂ + 2D₂₁ = 4D₁₂.

Suppose χ₁ is the self-consistent orbital, that is, an eigenvector of the matrix F that the calculation diagonalizes, so that F₁₂ = 0. The energy is stationary if D₁₂ = 0, which is assured when D = F. The energy is E = tr P(T + V_ne) + E_ee[P], and F = T + V_ne + ∂E_ee/∂P. If T does not depend on P, differentiation gives D = F. If K contains the potential of the actual density, T depends on P, and (1) adds ∫τ ∂V/∂P₁₂ to D₁₂. The Hartree part of that term is the Coulomb repulsion between τ and the overlap density χ₁χ₂, which has no reason to vanish when χ₁ and χ₂ have the same symmetry.

The example leads to three choices. The potential in K does not depend on P, so that the usual orbital equations make the energy stationary. It is built from neutral spherical atoms, which is sufficient for a short range. Its dependence on the nuclear positions is differentiated.

3. The model potential in general

Each element gets, once, a density

ρ̃_A(r) = Σ_k n_k (a_k/π)^{3/2} exp(−a_k r²),   n_k ≥ 0,   Σ_k n_k = Z_A.

Here the exponents are a_k = 0.1×2.5^k bohr⁻². The n_k minimize ∫[4πr²(ρ̃_A − ρ_A)]² dr, where ρ_A is the spherically averaged density of the nonrelativistic Hartree–Fock atom, under the bound n_k ≥ 0; a heavily weighted extra equation enforces the sum, and a final rescaling makes it exact. For hydrogen seven terms survive, with n = 0.0020, 0.2622, 0.4902, 0.1817, 0.0584, 0.0013 and 0.0042 for a = 0.1 up to 24.41 bohr⁻², and these add up to 1.0000. The misfit ∫|ρ̃_A − ρ_A| d³r relative to Z is 0.4% for H, 2.1% for Cl (12 terms) and 5.2% for Zn (11 terms).

For a molecule, with r_A = |r − R_A|,

ρ̃(r) = Σ_A ρ̃_A(r_A)
Ṽ(r) = Σ_A V_A(r_A) + v_x(r)
V_A(r) = −e² Σ_k n_k erfc(√a_k r)/r,   v_x = −e² (3ρ̃/π)^{1/3}.   (6)

V_A is (3) summed over Gaussians with the Coulomb tail cancelled, and v_x is the Dirac–Slater local exchange potential of the total model density. A local correlation potential, being another function of ρ̃(r), could be added in the same way, with v_x/3ρ̃ in the steps below replaced by the density derivative of the total local potential. Because n_k ≥ 0, the density is positive, the cube root is defined, and Ṽ < 0 everywhere, so 0 < K < 1 and the denominator has no zero. At a point nucleus Ṽ → −Ze²/r and K → 2mc²r/(Ze²), as in ZORA with the full potential.

The one-electron matrix is h = T_NR + ΔT + V_ne, where T_NR and the nuclear attraction V_ne are analytic and

ΔT_μν = (ħ²/2m) ∫ (K − 1) ∇χ_μ·∇χ_ν d³r,   K − 1 = Ṽ/(2mc² − Ṽ),

is done by quadrature. Only the correction carries quadrature error. The energy is

E = tr Ph + E_ee[P] + V_nn,   (7)

with the Hartree–Fock or Kohn–Sham electron interaction E_ee of the actual density. The model density appears nowhere except in K.

If the true potential is shifted by Δ while Ṽ is held, h gains Δ times the overlap matrix, the orbitals are unchanged, and E moves by exactly NΔ. The dependence of K on the zero of its potential has not been removed. It has been fixed by the convention Ṽ(∞) = 0, which holds for every molecule and every geometry. External fields and point charges are left out of Ṽ, and ions are given neutral model atoms. The neglected factor [1 + ε/(2mc² − V)]⁻¹ stays neglected, so the ZORA error of deep core levels is not cured by this construction.

How much the choice of potential matters is seen in the zinc atom, computed with exchange-only LDA, a point nucleus and the uncontracted def2-SVP basis without f functions:

K from the model: E = −1799.244, ε(1s) = −353.145, ε(4s) = −0.179680 Eh
K from the Kohn–Sham potential: E = −1799.231, ε(1s) = −353.140, ε(4s) = −0.179677 Eh
K from the bare nucleus: E = −1803.692, ε(1s) = −354.189, ε(4s) = −0.180251 Eh

Relative to the Kohn–Sham choice, the model lowers the total energy by 0.013 Eh and the 4s level by 3×10⁻⁶ Eh, whereas the bare nucleus lowers them by 4.46 Eh and 5.7×10⁻⁴ Eh. The sign of the total-energy shift for the bare nucleus follows from (1): removing the screening makes V more negative where τ lives. For a single level this argument gives only the frozen-orbital part; relaxation works against it, and the 3d level, which the printed output does not list, rises by 1.8×10⁻³ Eh, about three times as much as the 4s level falls. To first order the shift from model to bare nucleus, 4.448 Eh, divided by S = 0.048 is the τ-weighted electronic potential, about 93 Eh. The 0.013 Eh mixes the fit error with the difference between a nonrelativistic Hartree–Fock density and the ZORA density; the printed output does not separate them. To first order in (1) the two parts have opposite signs, about +0.018 and −0.031 Eh, so the small total is partly a cancellation. Total energies are therefore comparable only between calculations that use the same model densities. The digits above belong to this basis: in a large even-tempered basis with the same model density, E falls by 0.39 Eh and ε(1s) by 0.10 Eh, the gap between model and Kohn–Sham choice becomes 0.012 Eh, the two 4s shifts become 4×10⁻⁶ and 6.7×10⁻⁴ Eh, and S becomes 0.04801, while the 4.46 Eh is unchanged.

4. Tails

The erfc form is tested against direct quadrature of (2) for the Cl model atom: both give −10.19686604 Eh at 0.5 bohr and −0.24075357 Eh at 2.0 bohr. At large r the three terms of (2) nearly cancel. Neutrality, Z = ∫_0^∞ 4πs²ρ̃ ds, turns the first two into −(e²/r)∫_r^∞ 4πs²ρ̃ ds, so that

V_A(r) = −e² ∫_r^∞ 4πs ρ̃_A(s) (s/r − 1) ds.

Only the density outside r contributes, for any spherical neutral density. The program tests the erfc form against this integral at 4, 6 and 8 bohr. A non-spherical model density need not obey this formula; if it has multipole moments, the lowest non-vanishing one, of order l, leaves a tail proportional to r^{−(l+1)}.

Since erfc decreases, each term of V_A is no larger in size than it would be with the smallest exponent a_min, and (4) gives

|V_A(r)| ≤ Z e² exp(−a_min r²)/(√(π a_min) r²).   (8)

For Cl, a_min = 0.25 bohr⁻². At 4 bohr the bound is 17 × e⁻⁴/(0.8862 × 16) = 2.20×10⁻² Eh, and the value is −2.503×10⁻³ Eh, against −4.250 Eh for the bare nucleus. The bound is loose mainly because only n(a_min) = 2.1307 of the 17 electrons sit in the most diffuse Gaussian. At 8 bohr, scaling the bound gives 3.37×10⁻⁸ × 2.1307/17 = 4.22×10⁻⁹ Eh. One more integration by parts in (4) gives erfc(x) ≈ e^{−x²}/(√π x) · [1 − 1/(2x²)], and with x² = 16 the factor 0.969 brings the estimate to 4.09×10⁻⁹ Eh, within 0.5% of the size of the value −4.106×10⁻⁹ Eh.

The exchange part decays more slowly. Far out only a_min survives, ρ̃ ∝ exp(−a_min r²), and the cube root divides the exponent by three:

d ln|v_x|/d(r²) → −a_min/3.

The finite-difference slope is −0.08333 bohr⁻², equal to −0.25/3, and this is tested. At 8 bohr, ρ̃ = 2.1307 × (0.25/π)^{3/2} × e⁻¹⁶ = 5.38×10⁻⁹ bohr⁻³ and (3ρ̃/π)^{1/3} = 1.726×10⁻³, so v_x = −1.726×10⁻³ Eh, more than five orders of magnitude larger in size than the Coulomb part.

At the core of a neighbouring atom this slow tail does little harm because v_x is taken of the summed density. Where ρ̃_B ≪ ρ̃_A,

δv_x = v_x[ρ̃_A] · [(1 + ρ̃_B/ρ̃_A)^{1/3} − 1] ≈ v_x[ρ̃_A] ρ̃_B/(3ρ̃_A),

which is linear in ρ̃_B, with the full exponent, and is divided by the large core density of A. Had the atomic exchange potentials been added instead, (5) would apply to them, and a Cl atom 6 bohr from Zn would give 0.048 × (−1.780×10⁻²) = −8.5×10⁻⁴ Eh. That number is a first-order estimate and not a computed case. The computed effect with (6) is −5.83×10⁻⁷ Eh.

The effect of a neighbour on the energy through K is found at frozen P. This is the leading term because, as section 5 shows, the energy is stationary in the orbitals whenever K is independent of P, so relaxation enters at second order. To avoid subtracting large numbers one uses the exact difference

K[V + δV] − K[V] = K[V + δV] K[V] δV/2mc²,

which follows from putting the two fractions over a common denominator. For a spherical atom A the average of −Z_B e²/r_B over a sphere of radius r < R about A is −Z_B e²/R, so (5) holds for a Coulomb tail without the assumption of a small core, up to the part of τ beyond R and to a second-order term of relative size Z_B e²/(2mc²R). The table gives the change of tr PT for the zinc electrons at frozen P when the potential of a Cl neighbour enters K; to first order this is the change of the total energy. It is not the change of the self-consistent kinetic energy, which is not stationary: for bare nuclei at 12 bohr the orbitals contract and the relaxed tr PT rises by about as much as the total energy falls, as the virial theorem suggests. The reciprocal term, the τ of chlorine in the potential of zinc, is not in the table; for bare nuclei at 12 bohr, taking the S of HCl as a stand-in for Cl, it is estimated at −0.0123 × 30/12 ≈ −0.031 Eh and adds to the attraction. For neutral model atoms it is the larger of the two terms, because the Zn model has the more diffuse tail (a_min = 0.1 against 0.25 bohr⁻²): for a spherical exchange-only Cl atom it is about −9×10⁻⁶, −3×10⁻⁷, −8×10⁻⁹ and −2×10⁻¹⁰ Eh at 6, 8, 10 and 12 bohr (not in the printed output). The neutral column is therefore only the smaller part of the spurious Zn–Cl interaction; the sum of the two parts also falls faster than R⁻⁶ over this range. The quadrature gives:

R = 6 bohr: bare −0.13600, neutral −5.83×10⁻⁷, cation −0.007997 Eh
R = 8 bohr: bare −0.10200, neutral −1.19×10⁻⁸, cation −0.005997 Eh
R = 10 bohr: bare −0.08160, neutral −9.77×10⁻¹⁰, cation −0.004798 Eh
R = 12 bohr: bare −0.06800, neutral −8.37×10⁻¹¹, cation −0.003998 Eh

The bare column uses the zinc atom solved with the bare nucleus in K, for which S = 0.0480027. At 12 bohr the prediction is −0.0480027 × 17/12 = −0.06800 Eh, or −1.85 eV. At 6 bohr the prediction −0.13601 differs from −0.13600 in the last digit, which is consistent with the second-order term: its size relative to 0.136 Eh is 17/(6 × 37558) = 7.5×10⁻⁵, or 1×10⁻⁵ Eh, and it is positive because K is convex in V. The printed digits do not separate it from the part of τ beyond R, which has the same sign. In the cation column the Cl model density is scaled to 16 electrons, and (3) predicts −S e²/R with S = 0.0479779, which is −0.003998 Eh at 12 bohr. The bare law is tested at all four distances and the cation law at 10 and 12 bohr. Neutrality of the model atom is thus the condition for the short range.

The neutral column falls by the factor 1.43×10⁻⁴ from 6 to 12 bohr, against 1.56×10⁻² for an R⁻⁶ law, and this comparison is tested. It does not follow the Gaussian tail of V_Cl. At 6 bohr, (5) gives 0.048 × (−7.845×10⁻⁶) = −3.8×10⁻⁷ Eh, about two thirds of the total. At 8 bohr it gives −2.0×10⁻¹⁰ Eh, under 2% of the total, and from there the energy drops by a factor of about 12 for each 2 bohr. From 8 bohr outward the remainder comes mostly from the exchange term δv_x acting on the diffuse zinc valence part of τ in the low-density region away from both nuclei, where ρ̃_B ≪ ρ̃_A no longer holds; the region within 2 bohr of Cl gives about a fifth or less. The printed output does not list this split. Because they probe the zinc valence tail, these entries depend on the basis: a large even-tempered basis raises their size by about 5%, 17% and 29% at 8, 10 and 12 bohr.

With neutral, spherical model atoms in the denominator of the kinetic operator, the spurious attraction between distant atoms becomes short-ranged, whereas bare nuclei leave a Coulomb tail. It remains to show in general that the energy is stationary, to derive the full gradient, and to check it on HCl.
